# Surface Areal Strain Above a Buried Dilatation Centre: a numerical check

```python
"""
Surface strain above a buried point dilatation centre.

Result under test: an isotropic half-space z > 0 with a free surface z = 0
holds a dilatation centre at depth d (full-space field u = A R/R^3).
The areal strain of the surface is
    e(r) = 4 (1 - nu) A (2 d^2 - r^2) / (r^2 + d^2)^(5/2),
which changes sign at r = sqrt(2) d.  For a misfitting inclusion with the
elastic constants of the matrix, A = (1 + nu) eps0 V / (4 pi (1 - nu)).
Symbols: nu Poisson ratio, eps0 linear misfit, V inclusion volume,
r lateral distance.  Lengths in nm, moduli in GPa; GPa nm^3 = 1e-18 J.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def areal_strain(r, depth, prefactor):
    """Derived formula; prefactor = 4 (1 - nu) A."""
    return prefactor * (2 * depth**2 - r**2) / (r**2 + depth**2) ** 2.5


def sphere_strength(bulk_in, shear_out, misfit, volume):
    """A from continuity of displacement and radial stress at a sphere."""
    a = (3 * volume / (4 * np.pi)) ** (1 / 3)
    matrix = np.array([[a, -1 / a**2],
                       [3 * bulk_in, 4 * shear_out / a**3]])
    return np.linalg.solve(matrix, [0.0, 3 * bulk_in * misfit])[1]


class CubicHalfSpace:
    """Surface areal strain of a dilatation centre under a cubic (001) face.

    By reciprocity it equals the dilatation produced at the source point by
    a surface force density -grad(delta), built from decaying plane waves.
    """

    def __init__(self, c11, c12, c44, n_angles=720):
        one = np.eye(3)
        c = (c12 * np.einsum('ij,kl->ijkl', one, one)
             + c44 * (np.einsum('ik,jl->ijkl', one, one)
                      + np.einsum('il,jk->ijkl', one, one)))
        for i in range(3):
            c[i, i, i, i] += c11 - c12 - 2 * c44
        angle = (np.arange(n_angles) + 0.37) * 2 * np.pi / n_angles
        n = np.stack([np.cos(angle), np.sin(angle), 0 * angle], axis=1)
        q_mat = np.einsum('ijkl,aj,al->aik', c, n, n)
        r_mat = np.einsum('ijk,aj->aik', c[:, :, :, 2], n)
        r_tr = np.transpose(r_mat, (0, 2, 1))
        t_mat = c[:, 2, :, 2]
        t_inv = np.linalg.inv(t_mat)
        companion = np.zeros((n_angles, 6, 6))
        companion[:, :3, 3:] = one
        companion[:, 3:, :3] = -t_inv @ q_mat
        companion[:, 3:, 3:] = -t_inv @ (r_mat + r_tr)
        p_all, vec_all = np.linalg.eig(companion)
        pick = np.argsort(-p_all.imag, axis=1)[:, :3]
        p = np.take_along_axis(p_all, pick, axis=1)
        a = np.take_along_axis(vec_all[:, :3, :], pick[:, None, :], axis=2)
        assert p.imag.min() > 0
        traction = r_tr @ a + p[:, None, :] * (t_mat @ a)
        weight = np.linalg.solve(traction, n[:, :, None].astype(complex))
        weight = weight[:, :, 0]
        dilatation = np.einsum('ai,aij->aj', n, a) + p * a[:, 2, :]
        self.coefficient = 1j * weight * dilatation
        self.p, self.n = p, n
        self.three_bulk = c11 + 2 * c12

    def strain(self, r, depth, misfit_volume, direction=0.0):
        lateral = r * (self.n[:, 0] * np.cos(direction)
                       + self.n[:, 1] * np.sin(direction))
        s = -1j * (self.p * depth + lateral[:, None])
        total = np.sum(2 * self.coefficient / s**3).real
        return (self.three_bulk * misfit_volume * total
                / (2 * np.pi * len(self.n)))


# ---- Symbolic field: equilibrium, free surface, surface strains ----------
x, y, z = sp.symbols('x y z', real=True)
coords = (x, y, z)
for nu_s in (sp.Rational(1, 5), sp.Rational(2, 5)):
    real_pot = 1 / sp.sqrt(x**2 + y**2 + (z - 1) ** 2)
    image = 1 / sp.sqrt(x**2 + y**2 + (z + 1) ** 2)
    u = [-sp.diff(real_pot, q) - (3 - 4 * nu_s) * sp.diff(image, q)
         - 2 * z * sp.diff(image, z, q) for q in coords]
    u[2] += 2 * (3 - 4 * nu_s) * sp.diff(image, z)
    div = sum(sp.diff(u[i], coords[i]) for i in range(3))
    inside = {x: sp.Rational(7, 10), y: sp.Rational(-2, 5),
              z: sp.Rational(3, 5)}
    for i in range(3):
        navier = (sum(sp.diff(u[i], q, 2) for q in coords)
                  + sp.diff(div, coords[i]) / (1 - 2 * nu_s))
        assert abs(sp.N(navier.subs(inside), 30)) < 1e-20
    for x_val in (sp.Rational(3, 10), sp.Rational(17, 10)):
        top = {x: x_val, y: 0, z: 0}
        shear = sp.diff(u[0], z) + sp.diff(u[2], x)
        normal = sp.diff(u[2], z) + nu_s / (1 - 2 * nu_s) * div
        assert abs(sp.N(shear.subs(top), 30)) < 1e-20
        assert abs(sp.N(normal.subs(top), 30)) < 1e-20
        area = sp.diff(u[0], x) + sp.diff(u[1], y)
        formula = areal_strain(float(x_val), 1.0, 4 * (1 - float(nu_s)))
        assert abs(float(sp.N(area.subs(top))) - formula) < 1e-12
    e_rr = sp.lambdify(x, sp.diff(u[0], x).subs({y: 0, z: 0}), 'math')
    assert abs(brentq(e_rr, 0.2, 1.3) - 1 / np.sqrt(2)) < 1e-9

# ---- Independent plane-wave solution close to isotropy -------------------
for nu_t in (0.15, 0.35):
    shear_t = 1.0
    lame = 2 * shear_t * nu_t / (1 - 2 * nu_t)
    solid = CubicHalfSpace(lame + 2 * shear_t, lame, shear_t * (1 + 1e-5))
    pref_t = (1 + nu_t) / np.pi
    for r_t in (0.0, 0.8, 3.0):
        ref = areal_strain(r_t, 1.0, pref_t)
        assert abs(solid.strain(r_t, 1.0, 1.0) - ref) < 1e-4 * pref_t
    root = brentq(lambda r: solid.strain(r, 1.0, 1.0), 0.5, 1.9)
    assert abs(root - np.sqrt(2)) < 1e-3
    low = minimize_scalar(lambda r: solid.strain(r, 1.0, 1.0),
                          bounds=(1.5, 3.0), method='bounded')
    assert abs(low.x - 2) < 1e-2
    ratio = low.fun / solid.strain(0.0, 1.0, 1.0)
    assert abs(ratio + 5**-2.5) < 1e-4

# The surface integral of the areal strain vanishes.
integral = quad(lambda r: 2 * np.pi * r * areal_strain(r, 1.0, 1.0),
                0, np.inf)[0]
assert abs(integral) < 1e-6

# ---- Worked example: InAs pyramid in GaAs(001), rough typical values -----
a_gaas, a_inas = 0.565, 0.606
g11, g12, g44 = 120.0, 54.0, 60.0
i11, i12 = 83.0, 45.0
base, height, depth = 16.0, 4.0, 20.0
spacing, temperature = 60.0, 770.0

bulk = (g11 + 2 * g12) / 3
shear_mod = (g11 - g12 + 3 * g44) / 5
nu = (3 * bulk - 2 * shear_mod) / (2 * (3 * bulk + shear_mod))
misfit = a_inas / a_gaas - 1
volume = base**2 * height / 3
strength = sphere_strength(bulk, shear_mod, misfit, volume)
expected = (1 + nu) * misfit * volume / (4 * np.pi * (1 - nu))
assert abs(strength / expected - 1) < 1e-10
prefactor = 4 * (1 - nu) * strength
centre = areal_strain(0.0, depth, prefactor)
zero = brentq(lambda r: areal_strain(r, depth, prefactor), 1.0, 39.0)
hoop_zero = prefactor / (zero**2 + depth**2) ** 1.5

# ---- Film energy: relax the normal strain numerically --------------------
film_strain = a_gaas / a_inas - 1
film_modulus = i11 + i12 - 2 * i12**2 / i11


def film_energy(e1, e2):
    def density(e3):
        return (0.5 * i11 * (e1**2 + e2**2 + e3**2)
                + i12 * (e1 * e2 + e1 * e3 + e2 * e3))
    return minimize_scalar(density, bracket=(-0.2, 0.2)).fun


d1, d2 = 2e-3, -5e-4
slope = 0.5 * (film_energy(film_strain + d1, film_strain + d2)
               - film_energy(film_strain - d1, film_strain - d2))
assert abs(slope / (film_modulus * film_strain * (d1 + d2)) - 1) < 1e-5
to_mev = 1e-18 / constants.e * 1e3
unit_volume = a_inas**3 / 4
bias = film_modulus * film_strain * centre * unit_volume * to_mev
full_bias = (film_energy(film_strain + centre / 2, film_strain + centre / 2)
             - film_energy(film_strain, film_strain)) * unit_volume * to_mev
thermal = constants.k * temperature / constants.e * 1e3

# ---- Neglected effects ---------------------------------------------------
gaas = CubicHalfSpace(g11, g12, g44)


def crossings(direction):
    def f(r):
        return gaas.strain(r, depth, misfit * volume, direction)
    grid = np.linspace(0.05 * depth, 8 * depth, 160)
    values = [f(r) for r in grid]
    return [brentq(f, grid[i], grid[i + 1]) for i in range(len(grid) - 1)
            if values[i] * values[i + 1] < 0]


def show(roots):
    return ', '.join(f'{r:.2f}' for r in roots) if roots else 'none'


cubic_centre = gaas.strain(0.0, depth, misfit * volume)

# Pyramid with base edges along <100>, apex towards the surface.
node, wt = np.polynomial.legendre.leggauss(12)
level = 0.5 * height * (node + 1)
half = 0.5 * base * (1 - level / height)
px = half[:, None, None] * node[None, :, None]
py = half[:, None, None] * node[None, None, :]
pz = (depth + height / 4 - level)[:, None, None]
pw = (0.5 * height * wt * half**2)[:, None, None] * np.outer(wt, wt)
assert abs(pw.sum() / volume - 1) < 1e-10


def pyramid_strain(r, direction=0.0):
    dist = np.hypot(r * np.cos(direction) - px, r * np.sin(direction) - py)
    return np.sum(pw * areal_strain(dist, pz, prefactor / volume))


pyr_100 = brentq(pyramid_strain, 10.0, 45.0)
pyr_110 = brentq(lambda r: pyramid_strain(r, np.pi / 4), 10.0, 45.0)
site = spacing * np.arange(-200, 201)
sx, sy = np.meshgrid(site, site)


def array_strain(r):
    return np.sum(areal_strain(np.hypot(r - sx, sy), depth, prefactor))


array_zero = brentq(array_strain, 5.0, spacing / 2)
soft = sphere_strength((i11 + 2 * i12) / 3, shear_mod, misfit, volume)

# ---- Output --------------------------------------------------------------
print(f'GaAs, InAs lattice parameters: {a_gaas:.3f}, {a_inas:.3f} nm')
print(f'GaAs C11, C12, C44: {g11:.0f}, {g12:.0f}, {g44:.0f} GPa')
print(f'InAs C11, C12: {i11:.0f}, {i12:.0f} GPa')
print(f'Pyramid base, height: {base:.0f}, {height:.0f} nm')
print(f'Centroid depth d: {depth:.0f} nm')
print(f'Voigt bulk modulus: {bulk:.1f} GPa')
print(f'Voigt shear modulus: {shear_mod:.1f} GPa')
print(f'Poisson ratio: {nu:.4f}')
print(f'Linear misfit eps0: {misfit:.4f}')
print(f'Dot volume: {volume:.1f} nm^3')
print(f'Source strength A: {strength:.3f} nm^3')
print(f'Prefactor 4(1-nu)A: {prefactor:.3f} nm^3')
for r_out in (0.0, 10.0, 20.0, 30.0, 40.0, 60.0):
    e_out = areal_strain(r_out, depth, prefactor)
    print(f'Areal strain at r = {r_out:.0f} nm: {e_out * 1e3:.4f} 1e-3')
print(f'Sign change of areal strain: {zero:.2f} nm')
print(f'Sign change over depth: {zero / depth:.4f}')
print(f'Sign change of e_rr alone: {depth / np.sqrt(2):.2f} nm')
print(f'Hoop strain at areal zero: {hoop_zero * 1e3:.4f} 1e-3')
side = areal_strain(2 * depth, depth, prefactor) / centre
print(f'Strain at 2d over strain at centre: {side:.5f}')
print(f'Film misfit strain: {film_strain:.4f}')
print(f'InAs biaxial modulus M: {film_modulus:.1f} GPa')
print(f'InAs formula-unit volume: {unit_volume:.4f} nm^3')
print(f'Energy bias above dot, first order: {bias:.3f} meV per InAs')
print(f'Energy bias above dot, full quadratic: {full_bias:.3f} meV per InAs')
print(f'Growth temperature: {temperature:.0f} K')
print(f'kT at growth: {thermal:.1f} meV')
print('NEGLECTED EFFECTS')
print(f'Zener ratio of GaAs: {2 * g44 / (g11 - g12):.3f}')
print(f'Cubic GaAs, strain at centre: {cubic_centre * 1e3:.4f} 1e-3')
print(f'Cubic GaAs, zeros along [100] to 8d: {show(crossings(0.0))} nm')
print(f'Cubic GaAs, zeros along [110] to 8d: {show(crossings(np.pi/4))} nm')
print(f'Finite pyramid, strain at centre: {pyramid_strain(0.)*1e3:.4f} 1e-3')
print(f'Finite pyramid, zero along [100]: {pyr_100:.2f} nm')
print(f'Finite pyramid, zero along [110]: {pyr_110:.2f} nm')
print(f'Square dot array, spacing: {spacing:.0f} nm')
print(f'Dot array, strain above a dot: {array_strain(0.0)*1e3:.4f} 1e-3')
print(f'Dot array, zero towards neighbour: {array_zero:.2f} nm')
print(f'Softer InAs sphere, strength factor: {soft / strength:.4f}')
print('PASS')
```

Running it gives:

```
GaAs, InAs lattice parameters: 0.565, 0.606 nm
GaAs C11, C12, C44: 120, 54, 60 GPa
InAs C11, C12: 83, 45 GPa
Pyramid base, height: 16, 4 nm
Centroid depth d: 20 nm
Voigt bulk modulus: 76.0 GPa
Voigt shear modulus: 49.2 GPa
Poisson ratio: 0.2338
Linear misfit eps0: 0.0726
Dot volume: 341.3 nm^3
Source strength A: 3.174 nm^3
Prefactor 4(1-nu)A: 9.727 nm^3
Areal strain at r = 0 nm: 2.4319 1e-3
Areal strain at r = 10 nm: 1.2181 1e-3
Areal strain at r = 20 nm: 0.2149 1e-3
Areal strain at r = 30 nm: -0.0160 1e-3
Areal strain at r = 40 nm: -0.0435 1e-3
Areal strain at r = 60 nm: -0.0269 1e-3
Sign change of areal strain: 28.28 nm
Sign change over depth: 1.4142
Sign change of e_rr alone: 14.14 nm
Hoop strain at areal zero: 0.2340 1e-3
Strain at 2d over strain at centre: -0.01789
Film misfit strain: -0.0677
InAs biaxial modulus M: 79.2 GPa
InAs formula-unit volume: 0.0556 nm^3
Energy bias above dot, first order: -4.525 meV per InAs
Energy bias above dot, full quadratic: -4.485 meV per InAs
Growth temperature: 770 K
kT at growth: 66.4 meV
NEGLECTED EFFECTS
Zener ratio of GaAs: 1.818
Cubic GaAs, strain at centre: 1.1805 1e-3
Cubic GaAs, zeros along [100] to 8d: 24.23 nm
Cubic GaAs, zeros along [110] to 8d: 27.08 nm
Finite pyramid, strain at centre: 2.0868 1e-3
Finite pyramid, zero along [100]: 29.23 nm
Finite pyramid, zero along [110]: 29.30 nm
Square dot array, spacing: 60 nm
Dot array, strain above a dot: 2.1213 1e-3
Dot array, zero towards neighbour: 18.19 nm
Softer InAs sphere, strength factor: 0.8716
PASS
```
